**Mass increases in a nonparabolic quantum well**

For a hard-wall [001] well, the increase of the in-plane mass $m_\parallel$ divided by that of the quantization mass $m_\perp$ tends to $2+\beta'/\alpha'$ at leading order. Here $\alpha'=-\alpha_0/A^2$ and $\beta'=-\beta_0/A^2$, where $\alpha_0$ and $\beta_0$ are the isotropic and anisotropic quartic band coefficients, $A=\hbar^2/2m$, and $m$ is the band-edge mass. The program asserts that the closed formulas for $\alpha_0$ and $\beta_0$ agree with diagonalization of an eight-band $\mathbf k\cdot\mathbf p$ matrix for GaAs. It also asserts the hard-wall quantization rule against a polynomial Galerkin calculation, and the limiting mass ratios against the full eight-band dispersion in a 100 nm well. The output gives a limiting ratio of 2.917 for GaAs with a [001] normal, 2.000 in the 100 nm well when valence-band warping is switched off, and 1.532 for a [111] normal. Further assertions cover an isotropic two-band model, where the ratio is two, and a one-band operator $E(\mathbf k)+V$ with isotropic quartic nonparabolicity and harmonic $V$, where it is close to 2/3. That last value does not carry over to coupled bands in a harmonic potential, because eliminating the valence states there adds a term of the same order.

## Program and output

```python
"""
Result under test: in a hard-wall [001] well the confinement-induced increase
of the in-plane mass is, to leading order, (2 + beta'/alpha') times that of
the quantization mass.
Bulk band: E = A k^2 + alpha0 k^4 + beta0 (kx^2 ky^2 + ky^2 kz^2 + kz^2 kx^2),
A = hbar^2/(2m), alpha' = -alpha0/A^2, beta' = -beta0/A^2.
Quantization mass: E1 = hbar^2 kz^2/(2 m_perp), kz = pi/L.
In-plane mass: hbar^2/(2 m_par) = dE/d(q^2) at in-plane wavevector q = 0.
GaAs is described by an eight-band k.p matrix (no bulk spin splitting).
Energies in eV, lengths in nm; the conduction-band edge is the energy zero.
"""
import numpy as np
from numpy.polynomial import Polynomial, Legendre
from scipy.linalg import eigh
from scipy.constants import hbar, m_e, e

h0 = hbar**2 / (2 * m_e * e) * 1e18       # hbar^2/(2 m0), eV nm^2
Eg, Delta, Ep, mass = 1.519, 0.341, 28.8, 0.067
gammas = (6.98, 2.06, 2.93)               # full Luttinger parameters
gammas_iso = (6.98, 2.06, 2.06)           # warping switched off
A = h0 / mass
P = np.sqrt(h0 * Ep)

# spin-orbit operator L.S in the basis (X, Y, Z) x (up, down)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
LS = sum(np.kron(-1j * levi[a], pauli[a] / 2) for a in range(3))


def reduced(g):
    return g[0] - Ep / (3 * Eg), g[1] - Ep / (6 * Eg), g[2] - Ep / (6 * Eg)


def bands(k, g):
    """All eight k.p energies at wavevector k, ascending."""
    k = np.asarray(k, float)
    r1, r2, r3 = reduced(g)
    k2 = k @ k
    W = 6 * r3 * np.outer(k, k)
    for i in range(3):
        W[i, i] = (r1 + 4*r2) * k[i]**2 + (r1 - 2*r2) * (k2 - k[i]**2)
    H = np.zeros((8, 8), complex)
    remote = 1/mass - Ep/3 * (2/Eg + 1/(Eg + Delta))
    H[:2, :2] = h0 * remote * k2 * np.eye(2)
    H[2:, 2:] = (np.kron(-h0 * W, np.eye(2)) + 2*Delta/3 * LS
                 - (Eg + Delta/3) * np.eye(6))
    H[:2, 2:] = np.kron(P * k[None, :], np.eye(2))
    H[2:, :2] = H[:2, 2:].conj().T
    return np.linalg.eigvalsh(H)


def series(direction, g, index=7):
    """k^2 and k^4 coefficients of one band, from diagonalization."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    k = np.linspace(0.08, 0.20, 5)
    edge = bands([0, 0, 0], g)[index]
    y = [(bands(q * n, g)[index] - edge) / q**2 for q in k]
    c = np.polyfit((k / 0.2)**2, y, 4)
    return c[-1], c[-2] / 0.2**2


def slope(energy, q=0.02):
    """dE/d(q^2) at q = 0, extrapolated from two step sizes."""
    def f(s):
        return (energy(s) + energy(-s) - 2 * energy(0.0)) / (2 * s**2)
    return (4 * f(q) - f(2 * q)) / 3


def well(L, g, normal=(0, 0, 1), inplane=(1, 0, 0)):
    """Level, m_perp/m and m_par/m from the full conduction band."""
    n = np.array(normal, float) / np.linalg.norm(normal)
    t = np.array(inplane, float) / np.linalg.norm(inplane)
    kz = np.pi / L
    E1 = bands(kz * n, g)[7]
    s = slope(lambda q: bands(kz * n + q * t, g)[7])
    return E1, A * kz**2 / E1, A / s


def ratio(result):
    return (result[2] - 1) / (result[1] - 1)


# The k.p matrix must reproduce the masses put into it.
A_num, alpha_num = series((0, 0, 1), gammas)
assert abs(A_num / A - 1) < 1e-6
g1, g2, g3 = gammas
for direction, index, expected in [((0, 0, 1), 5, g1 - 2*g2),
                                   ((0, 0, 1), 3, g1 + 2*g2),
                                   ((1, 1, 1), 5, g1 - 2*g3)]:
    assert abs(-series(direction, gammas, index)[0]/(h0*expected) - 1) < 5e-3

# Quartic coefficients: diagonalization against the closed formulas.
beta_num = 4 * (series((1, 1, 0), gammas)[1] - alpha_num)
beta_111 = 3 * (series((1, 1, 1), gammas)[1] - alpha_num)
r1, r2, r3 = reduced(gammas)
G8, G7 = 1 / Eg, 1 / (Eg + Delta)
G0, G1 = (2*G8 + G7) / 3, 2 * (G8 - G7) / 3
weight = G0**2 - G1**2 / 4
alpha0 = -P**2 * (h0 * (weight * (r1 + 4*r2) + 0.75 * G1**2 * r1)
                  + A * (2*G8**2 + G7**2) / 3)
beta0 = -12 * h0 * P**2 * weight * (g3 - g2)
assert abs(alpha_num / alpha0 - 1) < 1e-3
assert abs(beta_num / beta0 - 1) < 1e-3
assert abs(beta_111 / beta0 - 1) < 1e-3
beta_iso = 4 * (series((1, 1, 0), gammas_iso)[1]
                - series((0, 0, 1), gammas_iso)[1])
assert abs(beta_iso) < 1e-3 * abs(beta0)
alphap, betap = -alpha0 / A**2, -beta0 / A**2
R001 = 2 + betap / alphap
R111 = 2 / (1 + betap / (3 * alphap))

# Hard-wall rule: Galerkin solution in polynomials, no sines in the basis.
L0 = 10.0
x, w = np.polynomial.legendre.leggauss(50)
wall = Polynomial([1, 0, -1])
basis = [wall * Legendre.basis(2*j).convert(kind=Polynomial)
         for j in range(7)]
F0 = np.array([p(x) for p in basis])
F1 = np.array([p.deriv(1)(x) for p in basis]) * (2 / L0)
F2 = np.array([p.deriv(2)(x) for p in basis]) * (2 / L0)**2
S, K, Q = [(F * w) @ F.T for F in (F0, F1, F2)]
target = (F0 * w) @ np.cos(np.pi * x / 2)


def galerkin(q):
    H = (A * (K + q**2 * S) + alpha0 * (Q + 2*q**2*K + q**4*S)
         + beta0 * q**2 * K)
    val, vec = eigh(H, S)
    return val[np.argmax(abs(vec.T @ target))]


kz0 = np.pi / L0
eps0 = A * kz0**2
E_quartic = eps0 * (1 - alphap * eps0)
mperp_quartic = 1 / (1 - alphap * eps0)
mpar_quartic = 1 / (1 - (2*alphap + betap) * eps0)
assert abs(galerkin(0.0) / E_quartic - 1) < 1e-6
assert abs(A / slope(galerkin) / mpar_quartic - 1) < 1e-5

# Full k.p band in a wide well: the ratios must reach their limits.
wide = well(100.0, gammas)
wide_iso = well(100.0, gammas_iso)
wide_111 = well(100.0, gammas, (1, 1, 1), (1, -1, 0))
wide_111b = well(100.0, gammas, (1, 1, 1), (1, 1, -2))
assert abs(ratio(wide) / R001 - 1) < 5e-3
assert abs(ratio(wide_iso) / 2 - 1) < 5e-3
assert abs(ratio(wide_111) / R111 - 1) < 5e-3
assert abs(ratio(wide_111b) / R111 - 1) < 5e-3
assert 2.7 < R001 < 3.3

# Isotropic two-band model: factor two beyond the quartic expansion.
gap, L2 = 1.5, 5.0
kz2 = np.pi / L2


def two_band(k):
    v = np.sqrt(A * gap) * k
    return np.linalg.eigvalsh([[0, v], [v, -gap]])[1]


E2 = two_band(kz2)
mperp2 = A * kz2**2 / E2
mpar2 = A / slope(lambda q: two_band(np.hypot(kz2, q)))
step = 1e-4
velocity = (two_band(kz2 + step) - two_band(kz2 - step)) / (2 * step)
assert abs(mperp2 - (1 + E2 / gap)) < 1e-8
assert abs(mpar2 - (1 + 2 * E2 / gap)) < 1e-5
assert abs(2 * A * kz2 / velocity / mpar2 - 1) < 1e-5

# Harmonic confinement (hbar omega = 1) of the one-band operator E(k) + V:
# the ratio is close to 2/3. This does not carry over to coupled bands.
N, strength = 60, 1e-4                   # strength = alpha' hbar omega
lower = np.diag(np.sqrt(np.arange(1, N)), 1)
T = -((lower - lower.T) @ (lower - lower.T)) / 4
V = ((lower + lower.T) @ (lower + lower.T)) / 4


def harmonic(t):
    """Ground level at in-plane parabolic energy t."""
    M = T + t * np.eye(N)
    return np.linalg.eigvalsh(M + V - strength * M @ M)[0]


mperp_h = (0.5 / harmonic(0.0))**2
mpar_h = 0.2 / (harmonic(0.1) - harmonic(-0.1))
ratio_h = (mpar_h - 1) / (mperp_h - 1)
assert abs(ratio_h - 2/3) < 5e-3

print("INPUTS: GaAs eight-band k.p parameters")
print(f"gap Eg = {Eg:.3f} eV, spin-orbit splitting = {Delta:.3f} eV")
print(f"Ep = {Ep:.1f} eV, band-edge mass = {mass:.3f} m0")
print(f"gamma1, gamma2, gamma3 = {g1:.2f}, {g2:.2f}, {g3:.2f}")
print("BULK QUARTIC BAND")
print(f"hbar^2/(2 m0) = {h0:.5f} eV nm^2")
print(f"A = hbar^2/(2m) = {A:.4f} eV nm^2")
print(f"P^2 = {P**2:.4f} eV^2 nm^2")
print(f"reduced gamma1', gamma2', gamma3' = {r1:.3f}, {r2:.3f}, {r3:.3f}")
print(f"g0 = {G0:.4f} 1/eV, g1 = {G1:.4f} 1/eV")
print(f"alpha0: formula {alpha0:.5f}, matrix {alpha_num:.5f} eV nm^4")
print(f"beta0: formula {beta0:.5f}, matrix {beta_num:.5f} eV nm^4")
print(f"alpha' = {alphap:.4f} 1/eV, beta' = {betap:.4f} 1/eV")
print(f"2 alpha' + beta' = {2*alphap + betap:.4f} 1/eV")
print(f"limiting ratio, [001] normal = {R001:.3f}")
print(f"limiting ratio, [111] normal = {R111:.3f}")
print("QUARTIC MODEL, L = 10 nm, [001]")
print(f"kz = {kz0:.5f} 1/nm, parabolic energy = {1e3*eps0:.3f} meV")
print(f"level: formula {1e3*E_quartic:.3f} meV, "
      f"Galerkin {1e3*galerkin(0.0):.3f} meV")
print(f"m_perp/m = {mperp_quartic:.5f}, m_par/m = {mpar_quartic:.5f}")
print(f"first order: m_perp/m = {1 + alphap*eps0:.5f}, "
      f"m_par/m = {1 + (2*alphap + betap)*eps0:.5f}")
print("FULL EIGHT-BAND DISPERSION AT kz = pi/L, [001]")
for L in (10.0, 15.0, 20.0, 30.0, 100.0):
    res = well(L, gammas)
    print(f"L = {L:.0f} nm: E1 = {1e3*res[0]:.3f} meV, m_perp/m = "
          f"{res[1]:.5f}, m_par/m = {res[2]:.5f}, ratio = {ratio(res):.3f}")
res = well(L0, gammas)
print(f"L = 10 nm: m_perp = {mass*res[1]:.5f} m0, "
      f"m_par = {mass*res[2]:.5f} m0")
res = well(L0, gammas_iso)
print(f"gamma3 = gamma2, L = 10 nm: m_perp/m = {res[1]:.5f}, "
      f"m_par/m = {res[2]:.5f}, ratio = {ratio(res):.3f}")
print(f"gamma3 = gamma2, L = 100 nm: ratio = {ratio(wide_iso):.3f}")
print(f"[111] normal, L = 100 nm: ratio = {ratio(wide_111):.3f}")
print("ISOTROPIC TWO-BAND MODEL")
print(f"gap = {gap:.1f} eV, L = {L2:.0f} nm, E1 = {1e3*E2:.3f} meV")
print(f"m_perp/m = {mperp2:.5f}, m_par/m = {mpar2:.5f}, "
      f"ratio = {(mpar2-1)/(mperp2-1):.4f}")
print("HARMONIC CONFINEMENT, ISOTROPIC ONE-BAND OPERATOR E(k) + V")
print(f"alpha' hbar omega = {strength:.1e}, ratio = {ratio_h:.4f}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS: GaAs eight-band k.p parameters
gap Eg = 1.519 eV, spin-orbit splitting = 0.341 eV
Ep = 28.8 eV, band-edge mass = 0.067 m0
gamma1, gamma2, gamma3 = 6.98, 2.06, 2.93
BULK QUARTIC BAND
hbar^2/(2 m0) = 0.03810 eV nm^2
A = hbar^2/(2m) = 0.5687 eV nm^2
P^2 = 1.0973 eV^2 nm^2
reduced gamma1', gamma2', gamma3' = 0.660, -1.100, -0.230
g0 = 0.6181 1/eV, g1 = 0.0805 1/eV
alpha0: formula -0.18106, matrix -0.18106 eV nm^4
beta0: formula -0.16604, matrix -0.16604 eV nm^4
alpha' = 0.5599 1/eV, beta' = 0.5135 1/eV
2 alpha' + beta' = 1.6333 1/eV
limiting ratio, [001] normal = 2.917
limiting ratio, [111] normal = 1.532
QUARTIC MODEL, L = 10 nm, [001]
kz = 0.31416 1/nm, parabolic energy = 56.124 meV
level: formula 54.360 meV, Galerkin 54.360 meV
m_perp/m = 1.03244, m_par/m = 1.10092
first order: m_perp/m = 1.03142, m_par/m = 1.09167
FULL EIGHT-BAND DISPERSION AT kz = pi/L, [001]
L = 10 nm: E1 = 54.472 meV, m_perp/m = 1.03033, m_par/m = 1.09082, ratio = 2.994
L = 15 nm: E1 = 24.606 meV, m_perp/m = 1.01374, m_par/m = 1.04056, ratio = 2.952
L = 20 nm: E1 = 13.923 meV, m_perp/m = 1.00778, m_par/m = 1.02286, ratio = 2.937
L = 30 nm: E1 = 6.214 meV, m_perp/m = 1.00348, m_par/m = 1.01017, ratio = 2.926
L = 100 nm: E1 = 0.561 meV, m_perp/m = 1.00031, m_par/m = 1.00092, ratio = 2.918
L = 10 nm: m_perp = 0.06903 m0, m_par = 0.07309 m0
gamma3 = gamma2, L = 10 nm: m_perp/m = 1.03033, m_par/m = 1.06049, ratio = 1.994
gamma3 = gamma2, L = 100 nm: ratio = 2.000
[111] normal, L = 100 nm: ratio = 1.532
ISOTROPIC TWO-BAND MODEL
gap = 1.5 eV, L = 5 nm, E1 = 198.284 meV
m_perp/m = 1.13219, m_par/m = 1.26438, ratio = 2.0000
HARMONIC CONFINEMENT, ISOTROPIC ONE-BAND OPERATOR E(k) + V
alpha' hbar omega = 1.0e-04, ratio = 0.6667
done: every assertion held
```
